# Defocus Symmetry of Thin-Mask Images and One-Sided Process-Window Optimization: a numerical check

```python
"""
Result under test: for a thin mask of real transmission, an inversion-symmetric
source and an ideal scalar pupil, the image obeys I(x; z) = I(x; -z).
General identity: I[t, S, P](x; z) = I[conj t, S(-s), conj P(-g)](x; -z).
t: mask transmission, S: source weight, P: pupil without defocus,
z: defocus in air, x: wafer position. All lengths in the example are in nm.
Time convention exp(-i omega t); defocus phase is +k z cos(theta).
"""
import numpy as np
from scipy.optimize import fsolve, minimize, minimize_scalar

rng = np.random.default_rng(7)

# ---------- General two-dimensional images, by explicit sum over the source
grid = 25
freq = np.fft.fftfreq(grid) * grid
fy, fx = np.meshgrid(freq, freq, indexing="ij")


def abbe(mask, source, defocus_phase, pupil):
    spectrum = np.fft.fft2(mask)
    total = np.zeros((grid, grid))
    for (a, b), strength in source.items():
        u, v = (fx + a) / 5, (fy + b) / 5
        r2 = u**2 + v**2
        cosine = np.sqrt(1 - 0.49 * np.minimum(r2, 1))
        transfer = pupil(u, v) * (r2 <= 1 + 1e-9)
        transfer = transfer * np.exp(1j * defocus_phase * cosine)
        total += strength * np.abs(np.fft.ifft2(spectrum * transfer))**2
    return total / sum(source.values())


def ideal(u, v):
    return np.ones_like(u)


def coma(u, v):
    return np.exp(1j * (3 * (u**2 + v**2) - 2) * u)


def spherical(u, v):
    r2 = u**2 + v**2
    return np.exp(1j * (6 * r2**2 - 6 * r2 + 1))


def uneven(u, v):
    return 1 + 0.3 * u


def generic(u, v):
    wave = 0.7 * u**3 + 0.4 * u**2 * v + 0.8 * u**2 - 0.5 * v**4 + 0.3 * u * v
    return (1 + 0.2 * u + 0.1 * v**2) * np.exp(1j * wave)


def generic_partner(u, v):
    return np.conj(generic(-u, -v))


source_any = {(a, b): rng.uniform(0.1, 1) for a in range(-4, 5)
              for b in range(-4, 5) if a * a + b * b <= 16}
source_flip = {(-a, -b): s for (a, b), s in source_any.items()}
source_even = {p: (source_any[p] + source_flip[p]) / 2 for p in source_any}
real_mask = rng.uniform(-1, 1, (grid, grid))
imag_part = rng.uniform(-1, 1, (grid, grid))
complex_mask = real_mask + 1j * imag_part

left = abbe(complex_mask, source_any, 6, generic)
right = abbe(complex_mask.conj(), source_flip, -6, generic_partner)
identity_error = np.max(np.abs(left - right)) / left.max()
assert identity_error < 1e-11


def focus_asymmetry(mask, source, pupil):
    plus = abbe(mask, source, 6, pupil)
    minus = abbe(mask, source, -6, pupil)
    return np.max(np.abs(plus - minus)) / plus.max()


general = {
    "all conditions met": focus_asymmetry(real_mask, source_even, ideal),
    "constant mask phase": focus_asymmetry(
        real_mask * np.exp(0.8j), source_even, ideal),
    "odd aberration (coma)": focus_asymmetry(real_mask, source_even, coma),
    "complex mask": focus_asymmetry(complex_mask, source_even, ideal),
    "lopsided source": focus_asymmetry(real_mask, source_any, ideal),
    "spherical aberration": focus_asymmetry(
        real_mask, source_even, spherical),
    "uneven apodization": focus_asymmetry(real_mask, source_even, uneven),
}
for position, value in enumerate(general.values()):
    assert value < 1e-11 if position < 3 else value > 1e-4


def imaginary_response(defocus_phase):
    eps = 0.01
    up = abbe(real_mask + 1j * eps * imag_part, source_even,
              defocus_phase, ideal)
    down = abbe(real_mask - 1j * eps * imag_part, source_even,
                defocus_phase, ideal)
    return (up - down) / (2 * eps)


response_plus, response_minus = imaginary_response(6), imaginary_response(-6)
assert np.max(np.abs(response_plus)) > 1e-4
assert np.allclose(response_plus, -response_minus, atol=1e-10)

# ---------- Periodic line pattern, Fourier series in x, extended source
wavelength, na, period = 248.0, 0.70, 1000.0
targets, centres = np.array([150.0, 220.0]), np.array([250.0, 650.0])
attenuator = -np.sqrt(0.06)
threshold, focus_limit = 0.30, 200.0
doses = (0.95, 1.0, 1.05)
k0 = 2 * np.pi / wavelength
orders = np.arange(-6, 7)
axis = (np.arange(-20, 20) + 0.5) / 20
sx, sy = [a.ravel() for a in np.meshgrid(axis, axis)]
ring = (sx**2 + sy**2 >= 0.25) & (sx**2 + sy**2 <= 0.64)
sx, sy = sx[ring], sy[ring]
weight = np.ones(len(sx))
gx = sx[:, None] + orders * wavelength / (period * na)
gy = sy[:, None] + 0 * gx
rho2 = gx**2 + gy**2
inside = rho2 <= 1
rho2c = np.minimum(rho2, 1)
cos_air = np.sqrt(1 - na**2 * rho2c)
step = 0.5
x = np.arange(0, period, step)
waves = np.exp(2j * np.pi * orders[:, None] * x / period)
resist_index, resist_thickness = 1.75, 300.0


def line_orders(m, widths, line_value):
    """Fourier coefficients: value 1 in the open, line_value on the lines."""
    result = (np.asarray(m) == 0).astype(complex)
    for width, centre in zip(widths, centres):
        result += ((line_value - 1) * width / period
                   * np.sinc(m * width / period)
                   * np.exp(-2j * np.pi * m * centre / period))
    return result


def image(amplitudes, z, source=weight, phase=0.0, vector=False):
    field = amplitudes * inside * np.exp(1j * (k0 * z * cos_air + phase))
    parts = [field]
    if vector:
        u, v = na * gx / resist_index, na * gy / resist_index
        c = np.sqrt(1 - (na / resist_index)**2 * rho2c)
        factors = (1 - u*u/(1+c), -u*v/(1+c), -u,
                   -u*v/(1+c), 1 - v*v/(1+c), -v)
        parts = [field * factor / np.sqrt(2) for factor in factors]
    mutual = sum((source[:, None] * p).T @ p.conj() for p in parts)
    return np.sum(waves.conj() * (mutual.T @ waves), 0).real / source.sum()


def width_of_line(profile, centre, level):
    r = np.roll(profile, -int(round(centre / step)))
    if r[0] >= level:
        return 0.0
    if r.max() <= level:
        return period
    total = 0.0
    for side in (r, np.roll(r[::-1], 1)):
        j = int(np.argmax(side > level))
        total += j - 1 + (level - side[j-1]) / (side[j] - side[j-1])
    return total * step


def linewidths(profile, dose=1.0):
    return np.array([width_of_line(profile, c, threshold / dose)
                     for c in centres])


# Check the fast image against quadrature of the mask and a direct source sum.
fine = (np.arange(100000) + 0.5) * period / 100000
mask_fine = np.ones(len(fine))
for w, c in zip(targets, centres):
    mask_fine[np.abs(fine - c) < w / 2] = attenuator
quad_orders = [np.mean(mask_fine * np.exp(-2j*np.pi*m*fine/period))
               for m in orders]
direct = 0.0
for a, b in zip(sx, sy):
    e = 0j
    for m, amplitude in zip(orders, quad_orders):
        g2 = (a + m * wavelength / (period * na))**2 + b**2
        if g2 <= 1:
            e += amplitude * np.exp(1j*k0*130*np.sqrt(1 - na**2*g2)
                                    + 2j*np.pi*m*x[700]/period)
    direct += abs(e)**2 / len(sx)
fast = image(line_orders(orders, targets, attenuator), 130.0)[700]
assert abs(direct - fast) < 1e-4

# ---------- Process-window cost with all planes and with folded planes
full_planes = focus_limit * np.array([-1, -0.5, 0, 0.5, 1])
full_weights = np.array([1, 2, 3, 2, 1]) / 9
half_planes = full_planes[2:]
half_weights = np.array([3, 4, 2]) / 9


def cost(widths, planes, weights, phase_deg=0.0):
    line_value = attenuator * np.exp(1j * np.deg2rad(phase_deg))
    amplitudes = line_orders(orders, widths, line_value)
    total = 0.0
    for z, w in zip(planes, weights):
        profile = image(amplitudes, z)
        total += w * np.mean([(linewidths(profile, d) - targets)**2
                              for d in doses])
    return total


options = {"xatol": 1e-3, "fatol": 1e-5, "maxiter": 160}
simplex = np.array([targets, targets + [15, 0], targets + [0, 15]])
options["initial_simplex"] = simplex
fit_full = minimize(cost, targets, args=(full_planes, full_weights),
                    method="Nelder-Mead", options=options)
fit_half = minimize(cost, targets, args=(half_planes, half_weights),
                    method="Nelder-Mead", options=options)
assert fit_full.success and fit_half.success
assert np.max(np.abs(fit_full.x - fit_half.x)) < 0.02
assert abs(fit_full.fun - fit_half.fun) < 1e-4
best = fit_full.x
start_cost = cost(targets, full_planes, full_weights)
assert fit_full.fun < start_cost
uneven_full = cost(best, full_planes, np.array([1, 2, 3, 4, 5]) / 15)
uneven_half = cost(best, half_planes, np.array([3, 6, 6]) / 15)
assert abs(uneven_full - uneven_half) < 1e-8

trial_phase = 10.0
half_up = cost(best, half_planes, half_weights, trial_phase)
half_down = cost(best, half_planes, half_weights, -trial_phase)
full_up = cost(best, full_planes, full_weights, trial_phase)
assert abs(full_up - (half_up + half_down) / 2) < 1e-8
slope_half = (cost(best, half_planes, half_weights, 1)
              - cost(best, half_planes, half_weights, -1)) / 2
slope_full = (cost(best, full_planes, full_weights, 1)
              - cost(best, full_planes, full_weights, -1)) / 2
assert abs(slope_full) < 1e-8 and abs(slope_half) > 1e-4

thin = line_orders(orders, best, attenuator)
image_plus, image_minus = image(thin, focus_limit), image(thin, -focus_limit)
image_error = np.max(np.abs(image_plus - image_minus))
assert image_error < 1e-11
cd_focus = linewidths(image(thin, 0))

# ---------- Three-beam focus shift, found from the field itself
beam_pitch, beam_phase_deg = 500.0, 5.0
beam_phase = np.deg2rad(beam_phase_deg)
beam_cos = np.sqrt(1 - (wavelength / beam_pitch)**2)


def negative_contrast(z):
    values = []
    for position in (0.0, beam_pitch / 2):
        e = 0.5 * np.exp(1j * k0 * z)
        for m in (-1, 1):
            e += (np.exp(1j * (beam_phase + k0 * z * beam_cos)) / np.pi
                  * np.exp(2j * np.pi * m * position / beam_pitch))
        values.append(abs(e)**2)
    return values[1] - values[0]


shift_numeric = minimize_scalar(negative_contrast, bounds=(-200, 200),
                                method="bounded", options={"xatol": 1e-6}).x
shift_formula = beam_phase / (k0 * (1 - beam_cos))
assert abs(shift_numeric - shift_formula) < 0.01

# ---------- Thick mask: rigorous coupled waves, electric field along lines
glass, film_n, reduction = 1.5, 2.3, 4.0


def film_transmission(index, depth):
    beta = k0 * index * depth
    r12, r23 = (glass-index)/(glass+index), (index-1)/(index+1)
    return ((1+r12) * (1+r23) * np.exp(1j*beta)
            / (1 + r12*r23*np.exp(2j*beta)))


def film_error(parameters):
    depth, loss = parameters
    ratio = (film_transmission(film_n + 1j*loss, depth)
             / film_transmission(1.0, depth))
    return [ratio.real - attenuator, ratio.imag]


film_depth, film_loss = fsolve(film_error, [95.0, 0.5])
assert np.max(np.abs(film_error([film_depth, film_loss]))) < 1e-8
assert film_depth > 0 and film_loss > 0


def thick_mask(widths, index, limit):
    m = np.arange(-limit, limit + 1)
    kx = m * wavelength / (reduction * period)
    permittivity = line_orders(m[:, None] - m[None, :], widths, index**2)
    values, modes = np.linalg.eig(np.diag(kx**2) - permittivity)
    q = np.sqrt(values.astype(complex))
    decay = np.exp(-k0 * q * film_depth)
    kz_in = np.sqrt((glass**2 - kx**2).astype(complex))
    kz_out = np.sqrt((1 - kx**2).astype(complex))
    a_in, a_out = 1j*kz_in[:, None]*modes, 1j*kz_out[:, None]*modes
    slope = modes * q
    system = np.block([[a_in - slope, (a_in + slope) * decay],
                       [-(slope + a_out) * decay, slope - a_out]])
    incident = (m == 0).astype(complex)
    drive = np.concatenate([2j * kz_in * incident, 0 * incident])
    down, up = np.split(np.linalg.solve(system, drive), 2)
    reflected = modes @ (down + decay * up) - incident
    transmitted = modes @ (decay * down + up)
    power = np.sum(np.abs(reflected)**2 * kz_in.real
                   + np.abs(transmitted)**2 * kz_out.real) / glass
    keep = slice(limit - 6, limit + 7)
    return transmitted[keep], power


film_index = film_n + 1j * film_loss
uniform, _ = thick_mask([period, 0.0], film_index, 20)
assert abs(uniform[6] - film_transmission(film_index, film_depth)) < 1e-8
_, lossless_power = thick_mask(best, film_n, 45)
assert abs(lossless_power - 1) < 1e-7
clear = film_transmission(1.0, film_depth)
thick = thick_mask(best, film_index, 45)[0] / clear
thick_more = thick_mask(best, film_index, 70)[0] / clear
assert np.max(np.abs(thick - thick_more)) < 1e-3
thick_difference = np.linalg.norm(thick - thin) / np.linalg.norm(thin)
assert thick_difference < 0.25

# ---------- Size of neglected effects: linewidth(+z) minus linewidth(-z)


def cd_asymmetry(amplitudes, offset=0.0, **settings):
    return (linewidths(image(amplitudes, offset + focus_limit, **settings))
            - linewidths(image(amplitudes, offset - focus_limit, **settings)))


aberration, imbalance, blur = 0.02, 0.02, 20.0
sph_phase = 2*np.pi*aberration*(6*rho2c**2 - 6*rho2c + 1)
coma_phase = 2*np.pi*aberration*(3*rho2c - 2)*gx
mid_depth = resist_thickness / 2
resist_phase = k0*resist_index*mid_depth*np.sqrt(
    1 - (na/resist_index)**2*rho2c)
recentre = -mid_depth / resist_index
tilted = weight * (1 + imbalance * sx / 0.8)
effects = {
    "thick mask": cd_asymmetry(thick),
    "spherical 0.02 wave": cd_asymmetry(thin, phase=sph_phase),
    "coma 0.02 wave": cd_asymmetry(thin, phase=coma_phase),
    "source tilt 2% at edge": cd_asymmetry(thin, source=tilted),
    "mid-resist, surface focus": cd_asymmetry(thin, phase=resist_phase),
    "mid-resist, recentred": cd_asymmetry(
        thin, offset=recentre, phase=resist_phase),
    "vector, unpolarized": cd_asymmetry(thin, vector=True),
}
assert np.max(np.abs(effects["coma 0.02 wave"])) < 1e-7
assert np.max(np.abs(effects["vector, unpolarized"])) < 1e-7
assert (np.max(np.abs(effects["mid-resist, recentred"]))
        < 0.5 * np.max(np.abs(effects["mid-resist, surface focus"])))
vector_change = linewidths(image(thin, 0, vector=True)) - cd_focus
thick_change = linewidths(image(thick, 0)) - cd_focus
wave_number = np.fft.fftfreq(len(x), step)
blurred = np.fft.ifft(np.fft.fft(image(thin, 0))
                      * np.exp(-2*(np.pi*blur*wave_number)**2)).real
blur_change = linewidths(blurred) - cd_focus


def pair(values, digits=2):
    return " / ".join(f"{v + 0.0:.{digits}f}" for v in values)


print(f"General identity, relative error: {identity_error:.1e}")
for name, value in general.items():
    print(f"2D relative focus asymmetry, {name}: {value:.2e}")
print(f"Wavelength {wavelength:.0f} nm; NA {na:.2f}; period {period:.0f} nm")
print(f"Annulus 0.5 to 0.8; source points {len(sx)}")
print(f"Line centres A / B: {pair(centres, 0)} nm")
print(f"Target widths A / B: {pair(targets, 0)} nm")
print(f"Attenuator amplitude {attenuator:.4f}; threshold {threshold:.2f}")
print(f"Relative doses: {doses}")
print(f"Focus planes: {full_planes} nm")
print(f"Full weights times 9: {np.rint(9*full_weights).astype(int)}")
print(f"Folded weights times 9: {np.rint(9*half_weights).astype(int)}")
print(f"Cost with mask widths at target: {start_cost:.3f} nm^2")
print(f"Optimum mask widths, five planes: {pair(fit_full.x)} nm")
print(f"Optimum mask widths, three planes: {pair(fit_half.x)} nm")
print(f"Optimum cost, five planes: {fit_full.fun:.4f} nm^2")
print(f"Optimum cost, three planes: {fit_half.fun:.4f} nm^2")
print(f"RMS width error at optimum: {np.sqrt(fit_full.fun):.2f} nm")
for z in full_planes:
    print(f"Widths A / B at z = {z:.0f} nm: "
          f"{pair(linewidths(image(thin, z)))} nm")
print(f"Largest image difference at +/-200 nm: {image_error:.1e}")
print(f"Phase slope of half cost: {slope_half:.4f} nm^2/degree")
print(f"Phase slope of full cost: {slope_full:.1e} nm^2/degree")
print(f"Half cost at +10 / -10 degrees: {pair([half_up, half_down], 3)} nm^2")
print(f"Full cost at +10 degrees: {full_up:.3f} nm^2")
print(f"Three-beam pitch {beam_pitch:.0f} nm; phase {beam_phase_deg:.0f} deg")
print(f"Three-beam focus shift, search / formula: "
      f"{pair([shift_numeric, shift_formula])} nm")
print(f"Mask glass index {glass:.2f}; reduction {reduction:.0f}")
print(f"Mask film index {film_n:.2f} + {film_loss:.3f}i; "
      f"thickness {film_depth:.1f} nm")
print(f"Thick/thin order difference, relative: {thick_difference:.3f}")
print(f"Resist index {resist_index:.2f}; thickness {resist_thickness:.0f} nm")
print(f"Mid-resist recentring: {recentre:.1f} nm")
for name, value in effects.items():
    print(f"Width(+200)-width(-200), {name}: {pair(value)} nm")
print(f"In-focus width change, thick mask: {pair(thick_change)} nm")
print(f"In-focus width change, vector: {pair(vector_change)} nm")
print(f"In-focus width change, {blur:.0f} nm blur: {pair(blur_change)} nm")
print("OK")
```

Output:

```
General identity, relative error: 7.7e-16
2D relative focus asymmetry, all conditions met: 6.42e-16
2D relative focus asymmetry, constant mask phase: 3.21e-16
2D relative focus asymmetry, odd aberration (coma): 3.53e-16
2D relative focus asymmetry, complex mask: 3.70e-01
2D relative focus asymmetry, lopsided source: 9.88e-02
2D relative focus asymmetry, spherical aberration: 2.34e-01
2D relative focus asymmetry, uneven apodization: 1.07e-01
Wavelength 248 nm; NA 0.70; period 1000 nm
Annulus 0.5 to 0.8; source points 496
Line centres A / B: 250 / 650 nm
Target widths A / B: 150 / 220 nm
Attenuator amplitude -0.2449; threshold 0.30
Relative doses: (0.95, 1.0, 1.05)
Focus planes: [-200. -100.    0.  100.  200.] nm
Full weights times 9: [1 2 3 2 1]
Folded weights times 9: [3 4 2]
Cost with mask widths at target: 53.675 nm^2
Optimum mask widths, five planes: 154.51 / 217.19 nm
Optimum mask widths, three planes: 154.51 / 217.19 nm
Optimum cost, five planes: 37.2241 nm^2
Optimum cost, three planes: 37.2241 nm^2
RMS width error at optimum: 6.10 nm
Widths A / B at z = -200 nm: 147.14 / 212.80 nm
Widths A / B at z = -100 nm: 150.20 / 220.50 nm
Widths A / B at z = 0 nm: 151.14 / 222.98 nm
Widths A / B at z = 100 nm: 150.20 / 220.50 nm
Widths A / B at z = 200 nm: 147.14 / 212.80 nm
Largest image difference at +/-200 nm: 4.4e-16
Phase slope of half cost: -0.0352 nm^2/degree
Phase slope of full cost: -7.1e-15 nm^2/degree
Half cost at +10 / -10 degrees: 37.401 / 38.175 nm^2
Full cost at +10 degrees: 37.788 nm^2
Three-beam pitch 500 nm; phase 5 deg
Three-beam focus shift, search / formula: 26.16 / 26.16 nm
Mask glass index 1.50; reduction 4
Mask film index 2.30 + 0.537i; thickness 97.7 nm
Thick/thin order difference, relative: 0.074
Resist index 1.75; thickness 300 nm
Mid-resist recentring: -85.7 nm
Width(+200)-width(-200), thick mask: 0.32 / 0.70 nm
Width(+200)-width(-200), spherical 0.02 wave: -1.56 / 1.42 nm
Width(+200)-width(-200), coma 0.02 wave: 0.00 / 0.00 nm
Width(+200)-width(-200), source tilt 2% at edge: -0.54 / 0.46 nm
Width(+200)-width(-200), mid-resist, surface focus: -6.98 / -16.37 nm
Width(+200)-width(-200), mid-resist, recentred: 0.61 / 1.94 nm
Width(+200)-width(-200), vector, unpolarized: 0.00 / 0.00 nm
In-focus width change, thick mask: 9.42 / 14.52 nm
In-focus width change, vector: -0.88 / -0.72 nm
In-focus width change, 20 nm blur: -1.38 / -1.04 nm
OK
```
